\section*{Hard walls behind the sixth-power law: margin comments}

\paragraph{Beside the law.}
A germanium-on-insulator film of mean thickness $t$ holds carriers in the lowest subband of a flat well, with the same insulator on both sides. The local thickness is $t+\zeta(\mathbf r)$, where $\zeta$ has rms value $\Delta$ and autocorrelation $\Delta^2 e^{-r^2/\Lambda^2}$. The sixth-power law for the mobility limited by this fluctuation is
\begin{equation}
\mu_{\infty}=\frac{e\,m_z^2\,t^6}{\pi^5\hbar\,m_c m_d\,\Delta^2\Lambda^2\,g},
\qquad
g=\left\langle\frac{1-\cos\theta}{\epsilon(q)^2}\right\rangle .
\label{law}
\end{equation}
Here $e$ is the elementary charge, and $m_z$, $m_c$ and $m_d$ are the quantization, conductivity and density-of-states masses. The brackets denote the mean over the scattering angle $\theta$. The subscript $\infty$ marks the assumption examined here: the insulator is an infinitely high barrier, so the wave function vanishes at both interfaces.

\paragraph{Beside the scattering rate.}
To first order in $\zeta$, the fluctuation acts on the subband as the potential $(dE_1/dt)\,\zeta(\mathbf r)$, where $E_1$ is the subband energy measured from the well bottom. Take elastic scattering within one valley, a circular energy contour with mass $m_d$, and degenerate carriers. The golden rule then gives
\begin{equation}
\frac1\tau=\frac{m_d}{\hbar^3}\left(\frac{dE_1}{dt}\right)^2
\left\langle\frac{S(q)(1-\cos\theta)}{\epsilon(q)^2}\right\rangle .
\label{rate}
\end{equation}
The power spectrum is $S(q)=\pi\Delta^2\Lambda^2e^{-q^2\Lambda^2/4}$. For $q\Lambda\ll1$ it becomes the constant $\pi\Delta^2\Lambda^2$ and leaves the average, which is then $g$. Screening is taken as that of a zero-thickness sheet in a fixed dielectric surrounding at fixed carrier density, so $g$ does not contain $t$.

\paragraph{Where the hard wall enters.}
Vanishing of the wave function at both interfaces fixes the wave number at $k=\pi/t$. Hence
\begin{equation}
E_1=\frac{\pi^2\hbar^2}{2m_zt^2},\qquad
\frac{dE_1}{dt}=-\frac{\pi^2\hbar^2}{m_zt^3}.
\label{hard}
\end{equation}
Squaring this slope in (\ref{rate}) and using $\mu=e\tau/m_c$ gives (\ref{law}). With the other premises held fixed, replacing the hard wall means replacing this slope.

\paragraph{The missing matching condition.}
Let the barrier have finite height $V_0$ and mass $m_b$, and let it extend far into the insulator on both sides. The matching is done at zero in-plane wave vector, and $m_c$ and $m_d$ keep their film values. Inside the film the ground state is $\cos kz$, with $z$ measured from the midplane. Outside it decays as $e^{-\kappa|z|}$, with $\kappa=\sqrt{2m_b(V_0-E_1)}/\hbar$. Continuity of $\psi$ and of $\psi'/m$ requires
\begin{equation}
\frac{k}{m_z}\tan\frac{kt}{2}=\frac{\kappa}{m_b}
\quad\Longleftrightarrow\quad
\frac{kt}{2}+\arctan\frac{m_bk}{m_z\kappa}=\frac{\pi}{2},
\label{match}
\end{equation}
where $0<kt/2<\pi/2$ selects the ground state.

\paragraph{The step from matching to a length.}
For $E_1\ll V_0$ and a small arctangent, the second term of (\ref{match}) is $k\delta$, with
\begin{equation}
\delta=\frac{m_b}{m_z\kappa_0}=\frac{\hbar}{m_z}\sqrt{\frac{m_b}{2V_0}},
\qquad \kappa_0=\frac{\sqrt{2m_bV_0}}{\hbar}.
\label{delta}
\end{equation}
The next term in the expansion is cubic in $k$. To this order $k(t+2\delta)=\pi$: the finite barrier acts as a hard wall displaced outward by $\delta$ at each interface. This displacement differs from the decay length $1/\kappa_0$ by the factor $m_b/m_z$, which comes from the continuity of $\psi'/m$.

\paragraph{The corrected law.}
Since $\delta$ does not depend on $t$, the slope becomes
\begin{equation}
\frac{dE_1}{dt}=-\frac{\pi^2\hbar^2}{m_z(t+2\delta)^3},
\label{soft}
\end{equation}
and the mobility follows from (\ref{rate}):
\begin{equation}
\frac{\mu}{\mu_\infty}=\left(1+\frac{2\delta}{t}\right)^6
=1+\frac{12\,\delta}{t}+O\!\left(\frac{\delta^2}{t^2}\right).
\label{ratio}
\end{equation}
The first correction is positive, because the softer wall makes the level less sensitive to thickness. Its coefficient is 12 because two interfaces each contribute $\delta$ and the thickness enters to the sixth power. The flat well puts no effective field into $\delta$, so at fixed carrier density the independence of that field survives.

\paragraph{What happens to the exponents.}
A logarithmic derivative of $\mu\propto m_z^2(t+2\delta)^6$, with the other parameters fixed, gives
\begin{equation}
\frac{\partial\ln\mu}{\partial\ln t}=\frac{6t}{t+2\delta},
\qquad
\frac{\partial\ln\mu}{\partial\ln m_z}=2-\frac{12\,\delta}{t+2\delta}.
\label{exponents}
\end{equation}
The second expression uses $\delta\propto1/m_z$. Both exponents lie below their hard-wall values of 6 and 2. A heavier quantization mass still lowers the hard-wall slope, but it also reduces the displacement $\delta$.

\paragraph{Without the expansion.}
Set $s^2=E_1/V_0$ and $\rho=m_b/m_z$. Differentiating (\ref{match}) with respect to $t$ gives the slope for any bound ground state of this well:
\begin{equation}
\frac{dE_1}{dt}=-\frac{2E_1}{t+2\ell},\qquad
\ell=\frac{\delta}{\sqrt{1-s^2}\,\left[1+(\rho-1)s^2\right]}.
\label{full}
\end{equation}
For $s\to0$ the length $\ell$ tends to $\delta$. The full mobility ratio is the square of the hard-wall slope (\ref{hard}) divided by the slope (\ref{full}).

\paragraph{Size in the film.}
The model film has assumed values $m_z=0.12\,m_e$, $m_b=0.5\,m_e$ and $V_0=3$ eV, where $m_e$ is the free-electron mass. Equation (\ref{delta}) gives $\delta=0.664$ nm. At $t=5$ nm the hard-wall level lies at 125 meV, while the root of (\ref{match}) gives 79.0 meV. The mobility ratios for three thicknesses are as follows.

\begin{center}
\begin{tabular}{ccccc}
\hline
$t$ (nm) & $12\delta/t$ & $(1+2\delta/t)^6$ & full $\mu/\mu_\infty$ & $6t/(t+2\delta)$ \\
\hline
5 & 1.59 & 4.11 & 3.93 & 4.74 \\
10 & 0.797 & 2.11 & 2.10 & 5.30 \\
20 & 0.398 & 1.47 & 1.47 & 5.63 \\
\hline
\end{tabular}
\end{center}

\paragraph{Reading the table.}
In the thinnest film the first correction exceeds the leading term 1, so the linear form in (\ref{ratio}) is no longer a small adjustment. In every row the full ratio lies above $1+12\delta/t$. The displaced-wall form $(1+2\delta/t)^6$ lies above the full ratio by less than a tenth, so for these parameters it carries most of the correction that the linear form misses.

The mass exponent in (\ref{exponents}) is 0.741 at $t=5$ nm, less than half its hard-wall value. Within this model, a fit of (\ref{law}) to the mobility of the thinnest film would return too small a product $\Delta\Lambda$: the true product divided by $\sqrt{\mu/\mu_\infty}$, which is 1.98.

\paragraph{What controls the correction.}
Equation (\ref{delta}) gives
\begin{equation}
\frac{12\,\delta}{t}=\frac{12\,\hbar}{m_zt}\sqrt{\frac{m_b}{2V_0}} .
\label{control}
\end{equation}
Doubling the thickness or the quantization mass halves the first correction; halving it through the barrier height takes a fourfold increase in $V_0$. At fixed masses and thickness, $V_0\to\infty$ removes the displacement and restores (\ref{law}).